# Why chloride protects copper(I) from disproportionation, and how much is needed: a numerical check

```python
"""Chloride stabilisation of Cu(I) in contact with copper metal.
Result under test: dissolved Cu(I) and Cu(II) both equal p when free chloride is
    x = sqrt((sqrt(K*p) - 1)/beta),   K*p >= 1.
K: constant of 2Cu+ = Cu2+ + Cu(s); beta: constant of Cu+ + 2Cl- = CuCl2-.
Ks: solubility product of CuCl(s). Concentrations are relative to 1 mol/L.
The solution is ideal; oxygen, oxide and hydrolysis are excluded.
Independent road: direct minimisation of the Gibbs energy over compositions.
Potentials are measured from the standard Cu2+/Cu+ potential.
"""
import numpy as np
from scipy.constants import Boltzmann, elementary_charge
from scipy.optimize import brentq, minimize
from scipy.special import expit, xlogy

K = 1.0e6
beta = 1.0e5
Ks = 2.0e-7
temperature = 300.0
p = 1.0e-4
thermal_voltage = Boltzmann * temperature / elementary_charge
E_metal = thermal_voltage * np.log(K)


def binding_factor(x):
    return 1.0 + beta * x**2


def equal_free_chloride(population):
    return np.sqrt((np.sqrt(K * population) - 1.0) / beta)


def equal_total_chloride(population):
    x = equal_free_chloride(population)
    return x + 2 * population * beta * x**2 / binding_factor(x)


def equilibrate(start, total_chloride, complexes):
    """Minimise G/kT for an initial amount 'start' of Cu(I) in one litre.
    Each complex is (copper oxidation state, chloride number, constant).
    Variables: logit of disproportionated fraction, log complex/free ratios.
    """
    mu_free = {1: np.log(K), 2: np.log(K)}  # metal and Cl- have mu = 0

    def composition(variables):
        fraction = expit(variables[0])
        total = {1: start * (1 - fraction), 2: start * fraction / 2}
        ratios = np.exp(variables[1:])
        free = {}
        for state in (1, 2):
            bound_ratio = sum(r for r, c in zip(ratios, complexes)
                              if c[0] == state)
            free[state] = total[state] / (1 + bound_ratio)
        bound = [free[c[0]] * r for r, c in zip(ratios, complexes)]
        chloride = total_chloride - sum(c[1] * n
                                        for c, n in zip(complexes, bound))
        return total, free, bound, chloride

    def gibbs(variables):
        total, free, bound, chloride = composition(variables)
        if chloride < 0:
            return 1.0e9
        energy = xlogy(chloride, chloride) - chloride
        for state in (1, 2):
            n = free[state]
            energy += n * (mu_free[state] - 1) + xlogy(n, n)
        for c, n in zip(complexes, bound):
            mu = mu_free[c[0]] - np.log(c[2])
            energy += n * (mu - 1) + xlogy(n, n)
        return energy / start

    variables = np.full(1 + len(complexes), 0.5)
    for _ in range(4):
        variables = minimize(gibbs, variables, method="Nelder-Mead",
                             options={"xatol": 1e-7, "fatol": 1e-12,
                                      "maxiter": 3000}).x
    return composition(variables)


dichloro = [(1, 2, beta)]

# Equal populations at three copper levels, found by energy minimisation.
for level in (1.0e-5, p, 1.0e-3):
    total, free, bound, chloride = equilibrate(
        3 * level, equal_total_chloride(level), dichloro)
    assert abs(total[1] / level - 1) < 1e-4
    assert abs(total[2] / level - 1) < 1e-4
    assert abs(chloride / equal_free_chloride(level) - 1) < 1e-4

x_equal = equal_free_chloride(p)
X_equal = equal_total_chloride(p)
a_equal = binding_factor(x_equal)
total, free, bound, chloride = equilibrate(3 * p, X_equal, dichloro)
metal_formed = 3 * p - total[1] - total[2]
assert abs(metal_formed / p - 1) < 1e-4

# Both electrode couples have one potential at the minimised composition.
potential_metal = E_metal + thermal_voltage * np.log(free[1])
potential_ions = thermal_voltage * np.log(free[2] / free[1])
assert abs(potential_metal - potential_ions) < 1e-5
assert free[1] * chloride < Ks

# Chloride that cannot bind does not protect Cu(I).
inert = equilibrate(3 * p, X_equal, [])[0]
no_chloride = equilibrate(3 * p, 0.0, [])[0]
assert abs(inert[1] / no_chloride[1] - 1) < 1e-4
assert inert[1] < 0.2 * total[1]

# Very dilute copper favours Cu(I) even without chloride.
dilute = equilibrate(1.0e-7, 0.0, [])[0]
assert dilute[1] > dilute[2]

# Cu(I) share at fixed dissolved copper, checked by minimisation.
dissolved = 2 * p
series = []
for x in (0.0, 0.003, x_equal, 0.03, 0.1):
    K_effective = K / binding_factor(x)**2
    cu1 = 2 * dissolved / (1 + np.sqrt(1 + 4 * K_effective * dissolved))
    cu2 = dissolved - cu1
    X = x + 2 * cu1 * beta * x**2 / binding_factor(x)
    species = dichloro if x > 0 else []
    found = equilibrate(cu1 + 2 * cu2, X, species)
    share = found[0][1] / (found[0][1] + found[0][2])
    assert abs(share - cu1 / dissolved) < 1e-4
    assert found[1][1] * found[3] < Ks
    series.append((x, K_effective, cu1 / dissolved))

# Equal binding of both oxidation states still protects Cu(I).
x_both = np.sqrt((K * p - 1) / beta)
X_both = x_both + 4 * p * beta * x_both**2 / binding_factor(x_both)
both = equilibrate(3 * p, X_both, [(1, 2, beta), (2, 2, beta)])[0]
assert abs(both[1] / both[2] - 1) < 1e-3

# Trial constants for CuCl(aq) and CuCl+ test the two-ligand model.
beta_neutral, beta_cupric = 500.0, 1.0


def extended_factors(x):
    return 1 + beta_neutral * x + beta * x**2, 1 + beta_cupric * x


def extended_balance(x):
    a, b = extended_factors(x)
    return a**2 - K * p * b


x_extended = brentq(extended_balance, 0, 0.1, xtol=1e-14)
a_ext, b_ext = extended_factors(x_extended)
X_extended = (x_extended
              + p * (beta_neutral * x_extended
                     + 2 * beta * x_extended**2) / a_ext
              + p * beta_cupric * x_extended / b_ext)
extended = equilibrate(3 * p, X_extended,
                       [(1, 1, beta_neutral), (1, 2, beta),
                        (2, 1, beta_cupric)])[0]
assert abs(extended[1] / extended[2] - 1) < 1e-3

# Highest equal population before CuCl(s) can form.
x_ceiling = brentq(lambda x: x * binding_factor(x) - K * Ks, 0, 1,
                   xtol=1e-14)
p_ceiling = binding_factor(x_ceiling)**2 / K
ceiling = equilibrate(3 * p_ceiling, equal_total_chloride(p_ceiling), dichloro)
assert abs(ceiling[1][1] * ceiling[3] / Ks - 1) < 1e-3

# Pourbaix field: scan potential and choose the lowest copper free energy.
potential_grid = np.linspace(-0.5, 1.0, 200001)


def cuprous_field_width(x):
    free_cuprous = p / binding_factor(x)
    energies = np.array([
        np.zeros_like(potential_grid),
        E_metal + thermal_voltage * np.log(free_cuprous) - potential_grid,
        E_metal + thermal_voltage * np.log(p) - 2 * potential_grid])
    return (np.sum(np.argmin(energies, axis=0) == 1)
            * (potential_grid[1] - potential_grid[0]))


assert cuprous_field_width(0.99 * x_equal) == 0
assert cuprous_field_width(1.01 * x_equal) > 0
x_field = 0.03
field_width = thermal_voltage * np.log(binding_factor(x_field)**2 / (K * p))
assert abs(cuprous_field_width(x_field) - field_width) < 2e-5

# The fourth-root law is approached at large K*p.
x_limit = (K * p)**0.25 / np.sqrt(beta)
large_p = 1.0e4 / K * 1.0e4
large_limit = (K * large_p)**0.25 / np.sqrt(beta)
assert abs(large_limit / equal_free_chloride(large_p) - 1) < 1e-3
x_formal_crossing = brentq(
    lambda x: E_metal - 2 * thermal_voltage * np.log(binding_factor(x)),
    0, 1, xtol=1e-14)
assert abs(x_formal_crossing / equal_free_chloride(1.0) - 1) < 1e-8

print(f"K, disproportionation (dimensionless): {K:.3e}")
print(f"beta, CuCl2- formation (dimensionless): {beta:.3e}")
print(f"Ks, CuCl solubility (dimensionless): {Ks:.3e}")
print(f"Temperature: {temperature:.1f} K")
print(f"Thermal voltage kT/e: {thermal_voltage:.6f} V")
print(f"Standard Cu+/Cu potential above Cu2+/Cu+: {E_metal:.5f} V")
print(f"Chosen population p of each state: {p:.3e} mol/L")
print(f"Total dissolved copper: {dissolved:.3e} mol/L")
print(f"K*p (dimensionless): {K*p:.3f}")
print(f"Threshold p without chloride: {1/K:.3e} mol/L")
print(f"Binding factor at equality: {a_equal:.4f}")
print(f"Free chloride at equality: {x_equal:.6f} mol/L")
print(f"Total chloride at equality: {X_equal:.6f} mol/L")
print(f"Fourth-root estimate of free chloride: {x_limit:.6f} mol/L")
print(f"Minimised Cu(I): {total[1]:.5e} mol/L")
print(f"Minimised Cu(II): {total[2]:.5e} mol/L")
print(f"Metal formed per litre: {metal_formed:.5e} mol/L")
print(f"Free Cu+: {free[1]:.5e} mol/L")
print(f"CuCl2-: {bound[0]:.5e} mol/L")
print(f"Ion product [Cu+][Cl-]: {free[1]*chloride:.4e}")
print(f"Common electrode potential: {potential_metal:.5f} V")
shift = thermal_voltage * np.log(a_equal)
print(f"Formal Cu(I)/Cu potential at equality: {E_metal-shift:.5f} V")
print(f"Formal Cu(II)/Cu(I) potential at equality: {shift:.5f} V")
print(f"Free chloride where formal potentials cross: "
      f"{x_formal_crossing:.5f} mol/L")
print(f"Cu(I) left with inert chloride, start 3p: {inert[1]:.4e} mol/L")
for x, K_effective, share in series:
    print(f"Free Cl- {x:.5f} mol/L: K_eff {K_effective:.4e}, "
          f"Cu(I) share {100*share:.2f} %")
print(f"Cu(I) field width at {x_field:.3f} mol/L Cl-: {field_width:.5f} V")
print(f"Free ligand at equality if both bind equally: {x_both:.5f} mol/L")
print(f"Trial CuCl(aq) constant: {beta_neutral:.1f}")
print(f"Trial CuCl+ constant: {beta_cupric:.1f}")
print(f"Free chloride with added complexes: {x_extended:.6f} mol/L")
print(f"Change from added complexes: {100*(x_extended/x_equal-1):.2f} %")
print(f"Highest p without CuCl(s): {p_ceiling:.4e} mol/L")
print(f"Free chloride at that ceiling: {x_ceiling:.6f} mol/L")
print("every check passed")
```

Running it gives:

```
K, disproportionation (dimensionless): 1.000e+06
beta, CuCl2- formation (dimensionless): 1.000e+05
Ks, CuCl solubility (dimensionless): 2.000e-07
Temperature: 300.0 K
Thermal voltage kT/e: 0.025852 V
Standard Cu+/Cu potential above Cu2+/Cu+: 0.35716 V
Chosen population p of each state: 1.000e-04 mol/L
Total dissolved copper: 2.000e-04 mol/L
K*p (dimensionless): 100.000
Threshold p without chloride: 1.000e-06 mol/L
Binding factor at equality: 10.0000
Free chloride at equality: 0.009487 mol/L
Total chloride at equality: 0.009667 mol/L
Fourth-root estimate of free chloride: 0.010000 mol/L
Minimised Cu(I): 1.00000e-04 mol/L
Minimised Cu(II): 1.00000e-04 mol/L
Metal formed per litre: 1.00000e-04 mol/L
Free Cu+: 1.00000e-05 mol/L
CuCl2-: 9.00000e-05 mol/L
Ion product [Cu+][Cl-]: 9.4868e-08
Common electrode potential: 0.05953 V
Formal Cu(I)/Cu potential at equality: 0.29763 V
Formal Cu(II)/Cu(I) potential at equality: 0.05953 V
Free chloride where formal potentials cross: 0.09995 mol/L
Cu(I) left with inert chloride, start 3p: 1.2000e-05 mol/L
Free Cl- 0.00000 mol/L: K_eff 1.0000e+06, Cu(I) share 6.83 %
Free Cl- 0.00300 mol/L: K_eff 2.7701e+05, Cu(I) share 12.56 %
Free Cl- 0.00949 mol/L: K_eff 1.0000e+04, Cu(I) share 50.00 %
Free Cl- 0.03000 mol/L: K_eff 1.2076e+02, Cu(I) share 97.69 %
Free Cl- 0.10000 mol/L: K_eff 9.9800e-01, Cu(I) share 99.98 %
Cu(I) field width at 0.030 mol/L Cl-: 0.11418 V
Free ligand at equality if both bind equally: 0.03146 mol/L
Trial CuCl(aq) constant: 500.0
Trial CuCl+ constant: 1.0
Free chloride with added complexes: 0.007329 mol/L
Change from added complexes: -22.74 %
Highest p without CuCl(s): 2.6291e-04 mol/L
Free chloride at that ceiling: 0.012335 mol/L
every check passed
```
